# Integrating Linear-Parabolic Oxidation Through Temperature Ramps Without the Singular Start: a numerical check

```python
"""Oxide growth through temperature ramps: dx/dt = B/(A+2x), A = B/k.
Result under test: u = x^2 + A x obeys du/dt = B + (dA/dt) x, which removes
the singular start; for A = 0 it is the squared thickness, du/dt = B.
x thickness (um), t time (s), T temperature (K), B parabolic constant (um^2/s),
k linear constant (um/s), A = B/k (um), h time step (s).
A segment is (duration, starting temperature, heating rate).
"""
import math
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from mpmath import zeta

KB = sc.k / sc.e                      # eV/K
T_REF = 1273.0
B_REF, E_B = 5.0e-3, 2.0              # um^2/s, eV  (rough, NiO on Ni)
K_REF, E_K = 0.10, 1.2                # um/s, eV    (assumed, rough)
HEAT = (1000.0, 1073.0, 0.2)
RAMP = [HEAT, (1000.0, 1273.0, 0.0), (2000.0, 1273.0, -0.1)]


def arrhenius(ref, energy, T):
    return ref * math.exp(-energy / KB * (1 / T - 1 / T_REF))


def B_of(T):
    return arrhenius(B_REF, E_B, T)


def k_of(T, k_factor=1.0):
    return k_factor * arrhenius(K_REF, E_K, T)


def A_of(T, k_factor=1.0):
    return B_of(T) / k_of(T, k_factor)


def A_rate(T, heating, k_factor=1.0):
    return A_of(T, k_factor) * (E_B - E_K) / (KB * T * T) * heating


def x_from_u(u, A):
    return 0.0 if u == 0 else 2 * u / (A + math.sqrt(A * A + 4 * u))


def rk4(f, y, t0, h, n):
    for i in range(n):
        t = t0 + i * h
        a = f(t, y)
        b = f(t + h / 2, y + h / 2 * a)
        c = f(t + h / 2, y + h / 2 * b)
        d = f(t + h, y + h * c)
        y += h / 6 * (a + 2 * b + 2 * c + d)
    return y


def run_direct(segments, h, kf=1.0):
    x = 0.0
    for dur, T0, r in segments:
        def f(t, z):
            T = T0 + r * t
            return B_of(T) / (A_of(T, kf) + 2 * z)
        x = rk4(f, x, 0.0, h, round(dur / h))
    return x


def run_u(segments, h, kf=1.0):
    x = 0.0
    for dur, T0, r in segments:
        def f(t, u):
            T = T0 + r * t
            return B_of(T) + A_rate(T, r, kf) * x_from_u(u, A_of(T, kf))
        u = rk4(f, x * x + A_of(T0, kf) * x, 0.0, h, round(dur / h))
        x = x_from_u(u, A_of(T0 + r * dur, kf))
    return x


def midpoint_step(x, A, B, h):
    return x_from_u(x * x + A * x + h * B, A)


def run_midpoint(segments, h, kf=1.0):
    x = 0.0
    for dur, T0, r in segments:
        for i in range(round(dur / h)):
            T = T0 + r * (i + 0.5) * h
            x = midpoint_step(x, A_of(T, kf), B_of(T), h)
    return x


def reference(segments, kf=1.0, x0=0.0, shift=0.0, extra=None):
    """Adaptive high-order integration of the original thickness law."""
    x = x0
    for dur, T0, r in segments:
        def f(t, z):
            T = T0 + shift + r * t
            B = B_of(T) * (1 + (extra(T) if extra else 0.0))
            return [1 / (1 / k_of(T, kf) + 2 * z[0] / B)]
        s = solve_ivp(f, (0, dur), [x], method="DOP853", rtol=1e-13, atol=1e-15)
        assert s.success
        x = float(s.y[0, -1])
    return x


def order(e_coarse, e_fine):
    return math.log2(abs(e_coarse / e_fine))


# ---- pure parabolic growth on the heating ramp: squared thickness ----
def B_heat(t):
    return B_of(HEAT[1] + HEAT[2] * t)


y_exact = quad(B_heat, 0, 1000, epsabs=1e-14, epsrel=1e-13)[0]
e_sq = [rk4(lambda t, y: B_heat(t), 0.0, 0.0, h, round(1000 / h)) - y_exact
        for h in (100.0, 50.0)]
ord_sq = order(*e_sq)
assert 3.8 < ord_sq < 4.2

# ---- pure parabolic growth: direct RK4 given an exact first point ----
n_rec = 2000
xi = rk4(lambda t, z: 0.5 / z, 1.0, 1.0, 1.0, n_rec)
c_start = xi * xi - (n_rec + 1)
e_dir = []
for h in (0.2, 0.1):
    seed = math.sqrt(quad(B_heat, 0, h, epsabs=1e-16, epsrel=1e-13)[0])
    x_end = rk4(lambda t, z: B_heat(t) / (2 * z), seed, h, h, round(1000 / h) - 1)
    e_dir.append(x_end ** 2 - y_exact)
ord_dir = order(*e_dir)
c_measured = e_dir[1] / (0.1 * B_heat(0))
assert 0.9 < ord_dir < 1.1
assert abs(c_measured / c_start - 1) < 0.05

# ---- pure parabolic growth: kink of T inside a step, one fifth into the run ----
def B_kink(t):
    return B_of(min(1273.0, 1073.0 + 0.2 * t))


y_kink = y_exact + 4000 * B_of(1273.0)
jump = B_of(1273.0) * E_B / (KB * 1273.0 ** 2) * 0.2
e_kink = []
for n in (512, 1024):
    h = 5000 / n
    e_kink.append(rk4(lambda t, y: B_kink(t), 0.0, 0.0, h, n) - y_kink)
    assert abs(abs(e_kink[-1]) / (h * h * jump / 75) - 1) < 0.05
ord_kink = order(*e_kink)

# ---- slow interface: the start is resolved, nominal orders must appear ----
slow = 0.01
x_slow = reference([HEAT], slow)
orders_slow = []
for method in (run_direct, run_u, run_midpoint):
    orders_slow.append(order(method([HEAT], 40.0, slow) - x_slow,
                             method([HEAT], 20.0, slow) - x_slow))
assert 3.6 < orders_slow[0] < 4.4
assert 3.6 < orders_slow[1] < 4.4
assert 1.9 < orders_slow[2] < 2.1

# ---- unresolved start: the 3/2-power error of RK4 in u ----
# Dimensionless case B = 1, A = eps (1+t); reference integrates t as function of x.
eps = 1e-4
sol = solve_ivp(lambda x, t: [eps * (1 + t[0]) + 2 * x], (0, 1), [0.0],
                method="DOP853", rtol=1e-13, atol=1e-15)
t_end = float(sol.y[0, -1])
u_end = 1 + eps * (1 + t_end)
coef = float(zeta(-0.5)) * (math.sqrt(2) - 1) / 3
e_half = []
for n in (32, 64):
    h = t_end / n
    u = rk4(lambda t, v: 1 + eps * x_from_u(v, eps * (1 + t)), 0.0, 0.0, h, n)
    e_half.append(u - u_end)
coef_measured = e_half[1] / (eps * (t_end / 64) ** 1.5)
ord_half = order(*e_half)
assert abs(coef_measured / coef - 1) < 0.02
assert abs(ord_half - 1.5) < 0.03

# ---- first-step overshoot of direct RK4 when h >> A^2/B ----
T0 = HEAT[1]
A0, B0, k0 = A_of(T0), B_of(T0), k_of(T0)
tau0 = A0 * A0 / B0
h_big = 1e4 * tau0
assert abs(run_direct([(h_big, T0, 0.0)], h_big) / (h_big * k0 / 3) - 1) < 1e-3

# ---- plain squared thickness with A > 0 never leaves zero ----
def plain_square(t, y):
    T = HEAT[1] + HEAT[2] * t
    return 2 * math.sqrt(y) * B_of(T) / (A_of(T) + 2 * math.sqrt(y))


y_stuck = rk4(plain_square, 0.0, 0.0, 1.0, 1000)
x_heat = reference([HEAT])
assert y_stuck == 0.0 and x_heat > 0.1

# ---- sensitivities at the start, by finite differences ----
dA0 = A_rate(T0, HEAT[2])
du = 1e-6 * A0 * A0
sens_u = dA0 * x_from_u(du, A0) / du
dx = 1e-6 * A0
sens_x = (B0 / (A0 + 2 * dx) - B0 / A0) / dx
dlnA = (math.log(A_of(T0 + 0.01)) - math.log(A_of(T0 - 0.01))) / 0.02 * HEAT[2]
assert abs(sens_u / dlnA - 1) < 1e-4
assert abs(sens_x / (-2 * B0 / A0 ** 2) - 1) < 1e-4
for u in (0.1 * A0 ** 2, A0 ** 2, 100 * A0 ** 2):
    d = 1e-5 * u
    s = dA0 * (x_from_u(u + d, A0) - x_from_u(u - d, A0)) / (2 * d)
    assert 0 < s < dlnA

# ---- the quadratic step solves the implicit midpoint rule ----
xa, hh = 0.03, 40.0
root = brentq(lambda z: z - xa - hh * B0 / (A0 + 2 * (xa + z) / 2), xa, 5.0,
              xtol=1e-14)
assert abs(root - midpoint_step(xa, A0, B0, hh)) < 1e-11

# ---- temperature jump: thickness is carried over, u is rebuilt ----
jump_run = [(500.0, 1073.0, 0.0), (500.0, 1273.0, 0.0)]
assert abs(run_u(jump_run, 250.0) - reference(jump_run)) < 1e-10

# ---- worked example ----
x_ref = reference(RAMP)
err = {}
for j in range(11):
    h = 250.0 / 2 ** j
    err[j] = [1e3 * (m(RAMP, h) - x_ref) for m in (run_direct, run_u, run_midpoint)]
ord_ex = [order(err[2][i], err[3][i]) for i in range(3)]
assert abs(err[2][0]) > 100 * abs(err[2][1])
assert 1.5 < ord_ex[0] < 3.0
assert 1.9 < ord_ex[2] < 2.1
first = [(62.5, HEAT[1], HEAT[2])]
x_first = [reference(first)] + [m(first, 62.5)
                                for m in (run_direct, run_u, run_midpoint)]

# ---- size of further effects (rough, illustrative inputs) ----
# The grain-boundary case treats B as lattice diffusion only. A B measured on a
# real NiO scale normally includes grain-boundary transport already.
gb_width, grain, gb_ratio, gb_dE = 1e-3, 1.0, 1e3, 0.6   # um, um, -, eV


def gb_share(T):
    return (2 * gb_width / grain * gb_ratio
            * math.exp(gb_dE / KB * (1 / T - 1 / T_REF)))


x_gb = reference(RAMP, extra=gb_share)
x_hot = reference(RAMP, shift=5.0)
x_par = math.sqrt(sum(quad(lambda t: B_of(Ts + r * t), 0, d, epsrel=1e-12)[0]
                      for d, Ts, r in RAMP))
molar_volume = 74.69e-3 / 6670.0                         # m^3/mol
p_torr, D_gas, layer = 160.0, 2e-4, 1e-2                 # Torr, m^2/s, m
c_gas = p_torr * sc.torr / (sc.R * T0)
supply = 2 * molar_volume * D_gas * c_gas / layer * 1e6  # um/s
heat_mol, emissivity = 2.4e5, 0.8                        # J/mol, -
heat_flux = heat_mol * k0 * 1e-6 / molar_volume
self_heat = heat_flux / (4 * emissivity * sc.sigma * T0 ** 3)
hop_half, volt, charge = 0.15, 1.0, 2                    # nm, V, -
x_field = charge * hop_half * volt / (KB * T0)           # nm
x_native = reference(RAMP, x0=x_field * 1e-3)

print(f"B at 1273 K {B_REF:.2e} um^2/s, energy {E_B:.1f} eV")
print(f"k at 1273 K {K_REF:.2f} um/s, energy {E_K:.1f} eV")
print(f"A at 1273 K {A_of(T_REF):.4f} um")
print(f"At 1073 K: B {B0:.3e} um^2/s, k {k0:.4e} um/s")
print(f"At 1073 K: A {A0:.5f} um, A^2/B {tau0:.3f} s")
for d, Ts, r in RAMP:
    print(f"Segment: {d:.0f} s from {Ts:.0f} K at {r:+.1f} K/s")
print(f"A=0, heating: x^2 = {y_exact:.6f} um^2")
print(f"A=0, order of RK4 in x^2: {ord_sq:.3f}")
print(f"A=0, order of direct RK4: {ord_dir:.3f}")
print(f"Start constant c: recursion {c_start:.4e}, ramp {c_measured:.4e}")
print(f"Pure parabolic growth, order with kink inside a step: {ord_kink:.3f}")
print("Slow interface k/100, orders (direct, u, midpoint):")
print("  " + ", ".join(f"{o:.3f}" for o in orders_slow))
print(f"3/2-power coefficient: theory {coef:.5f}, run {coef_measured:.5f}")
print(f"Order with unresolved start, RK4 in u: {ord_half:.3f}")
print(f"Start sensitivity: u {sens_u:.3e} 1/s, x {sens_x:.3e} 1/s")
print(f"Plain x^2 after heating: {y_stuck:.1f} um^2; true x {x_heat:.4f} um")
print(f"Final thickness, reference: {x_ref:.6f} um")
print("Final error in nm: h/s, direct RK4, RK4 in u, midpoint")
for j in (0, 1, 2, 3, 5, 8, 10):
    e = err[j]
    print(f"  {250 / 2 ** j:9.4f} {e[0]:11.3e} {e[1]:11.3e} {e[2]:11.3e}")
print("Orders from h = 62.5 to 31.25 s (direct, u, midpoint):")
print("  " + ", ".join(f"{o:.2f}" for o in ord_ex))
print("Thickness after first 62.5 s in um, one step each:")
print(f"  reference {x_first[0]:.5f}, direct {x_first[1]:.5f}")
print(f"  RK4 in u {x_first[2]:.5f}, midpoint {x_first[3]:.5f}")
print(f"Estimate h k/3 of the direct first-step thickness: {62.5 * k0 / 3:.5f} um")
print(f"No interface resistance: final {x_par:.4f} um")
print(f"Temperature 5 K higher: final {x_hot:.4f} um")
print(f"Grain boundaries: width {gb_width * 1e3:.0f} nm, grain {grain:.0f} um")
print(f"  diffusivity ratio {gb_ratio:.0f} at 1273 K, {gb_dE:.1f} eV lower")
print(f"  added share of B: {gb_share(1273.0):.2f} (1273 K), "
      f"{gb_share(1073.0):.2f} (1073 K)")
print(f"  final thickness with them, if B excludes them: {x_gb:.3f} um")
print(f"Gas: O2 {p_torr:.0f} Torr, D {D_gas * 1e4:.0f} cm^2/s, "
      f"layer {layer * 100:.0f} cm")
print(f"  supply limit {supply:.3f} um/s; start rate/limit {k0 / supply:.4f}")
print(f"Reaction heat {heat_mol / 1e3:.0f} kJ/mol, emissivity {emissivity:.1f}")
print(f"  steady self-heating at start rate: {self_heat:.2f} K")
print(f"Field range: {volt:.0f} V, charge {charge}, half hop {hop_half:.2f} nm")
print(f"  strong-field thickness at 1073 K: {x_field:.2f} nm")
print(f"  final change if present at start: {1e3 * (x_native - x_ref):.4f} nm")
print("verified")
```

It prints:

```
B at 1273 K 5.00e-03 um^2/s, energy 2.0 eV
k at 1273 K 0.10 um/s, energy 1.2 eV
A at 1273 K 0.0500 um
At 1073 K: B 1.672e-04 um^2/s, k 1.3016e-02 um/s
At 1073 K: A 0.01284 um, A^2/B 0.987 s
Segment: 1000 s from 1073 K at +0.2 K/s
Segment: 1000 s from 1273 K at +0.0 K/s
Segment: 2000 s from 1273 K at -0.1 K/s
A=0, heating: x^2 = 1.542051 um^2
A=0, order of RK4 in x^2: 3.999
A=0, order of direct RK4: 0.999
Start constant c: recursion 5.3308e-04, ramp 5.3281e-04
Pure parabolic growth, order with kink inside a step: 2.004
Slow interface k/100, orders (direct, u, midpoint):
  3.994, 3.941, 2.000
3/2-power coefficient: theory -0.02870, run -0.02864
Order with unresolved start, RK4 in u: 1.501
Start sensitivity: u 1.613e-03 1/s, x -2.027e+00 1/s
Plain x^2 after heating: 0.0 um^2; true x 1.2265 um
Final thickness, reference: 3.082559 um
Final error in nm: h/s, direct RK4, RK4 in u, midpoint
   250.0000   2.113e+02   1.109e-02  -8.521e+00
   125.0000   5.060e+01  -4.575e-04  -2.143e+00
    62.5000   1.214e+01  -3.828e-04  -5.373e-01
    31.2500   2.889e+00  -1.298e-04  -1.347e-01
     7.8125   1.443e-01  -9.742e-06  -8.472e-03
     0.9766   5.474e-04  -6.042e-08  -1.336e-04
     0.2441   3.560e-06  -6.031e-10  -8.363e-06
Orders from h = 62.5 to 31.25 s (direct, u, midpoint):
  2.07, 1.56, 2.00
Thickness after first 62.5 s in um, one step each:
  reference 0.10248, direct 0.28482
  RK4 in u 0.10247, midpoint 0.10228
Estimate h k/3 of the direct first-step thickness: 0.27117 um
No interface resistance: final 3.1026 um
Temperature 5 K higher: final 3.1998 um
Grain boundaries: width 1 nm, grain 1 um
  diffusivity ratio 1000 at 1273 K, 0.6 eV lower
  added share of B: 2.00 (1273 K), 5.54 (1073 K)
  final thickness with them, if B excludes them: 5.573 um
Gas: O2 160 Torr, D 2 cm^2/s, layer 1 cm
  supply limit 1.071 um/s; start rate/limit 0.0122
Reaction heat 240 kJ/mol, emissivity 0.8
  steady self-heating at start rate: 1.24 K
Field range: 1 V, charge 2, half hop 0.15 nm
  strong-field thickness at 1073 K: 3.24 nm
  final change if present at start: 0.0088 nm
verified
```
